Shared or separate s and p exponents for a silicon pseudo-atom

**Problem**

A silicon atom has its ten core electrons replaced by the ccECP effective core potential. Its four valence electrons are described by three s and three p Gaussian primitives, with radial parts r^l exp(−αr²). The s and p functions may use separate exponent sets a and b (six parameters), or one shared set x (three parameters).

(a) Optimize both bases for the 3s²3p² triplet P state in restricted open-shell Hartree-Fock, and find the energy lost by sharing.
(b) Find how much two-electron integral work sharing saves.
(c) Decide when the exchange is worthwhile.

Atomic units are used, with energy errors in mHa and excitation energies in eV. Electron correlation, explicit core electrons and spin-orbit coupling are left out.

**First estimate by scaling**

*Work.* The number of shell quartets grows as the fourth power of the number of shells. Separate exponents give six shells per atom, shared exponents three combined sp shells. The estimated saving is therefore a factor 2⁴ = 16.

*Energy.* Near an optimum, the energy rises as the square of a displacement in ln α. Suppose the separate optimum a*, b* is known, with energy E_sep = −3.67002 Ha. Two more calculations, each using one of these sets for both s and p, give

A = E(a*,a*) − E_sep = −3.66604 + 3.67002 Ha = 3.98 mHa,
B = E(b*,b*) − E_sep = −3.62601 + 3.67002 Ha = 44.01 mHa.

Thus A is the cost of moving the p exponents to a*, and B that of moving the s exponents to b*. Place the shared set a fraction t of the way from ln a* to ln b*. The s set has moved by t and the p set by 1 − t. If the coupling between these displacements is neglected,

loss(t) = Bt² + A(1 − t)².

Setting 2Bt − 2A(1 − t) = 0 gives t = A/(A + B) = 0.083. Substitution gives

loss = [BA² + AB²]/(A + B)² = AB/(A + B) = 3.65 mHa.

If B is much larger than A, this tends to A: the s set, which resists this particular displacement more strongly, dictates the exponents and p bears the cost. If a* = b*, the loss vanishes.

**Solution: the energy**

*One-electron integrals.* All radial integrals follow from the substitution u = γr²:

M_k(γ) = ∫₀^∞ r^k exp(−γr²) dr = Γ((k+1)/2) / [2γ^((k+1)/2)].

For exponents α and β, put γ = α + β. The overlap is S = M_(2l+2)(γ). Applying the radial kinetic operator to R = r^l exp(−βr²) gives

−(1/2r²)(r²R′)′ + l(l+1)R/(2r²) = [(2l+3)β − 2β²r²]R,

because the two l(l+1) terms cancel. The mean of r² in the product density is M_(2l+4)/M_(2l+2) = (2l+3)/(2γ), so

T = (2l+3)(β − β²/γ)S = (2l+3)αβS/(α+β).

The potential consists of −4/r and terms c r^(n−2) exp(−gr²). An s or p orbital feels the local terms and those of its own channel. The volume element supplies r², hence

V = −4M_(2l+1)(γ) + Σ c M_(2l+n)(γ+g).

*Repulsion integrals.* Consider radial densities r₁^(k+2) exp(−pr₁²) and r₂^(k+2) exp(−qr₂²), coupled by r_<^k/r_>^(k+1). In the region r₁ < r₂, the r₂ integral is

∫_(r₁)^∞ r₂ exp(−qr₂²) dr₂ = exp(−qr₁²)/(2q).

The remaining integral is M_(2k+2)(p+q). The other region gives the same with 1/(2p). Since 1/(2q) + 1/(2p) = (p+q)/(2pq),

J_k(p,q) = Γ(k+3/2) / [4pq(p+q)^(k+1/2)].

This supplies F⁰ for two s densities (k = 0), G¹ for two sp products (k = 1) and F² for two p densities (k = 2). An extra r² is produced by −∂/∂p or −∂/∂q. With w = p + q, F⁰ between an s and a p density is

−∂J₀/∂q = (√π/8p)[1/(q²w^(1/2)) + 1/(2qw^(3/2))].

Applying −∂/∂p as well gives F⁰ between two p densities:

(√π/8){[1/(p²w^(1/2)) + 1/(2pw^(3/2))]/q² + [1/(p²w^(3/2)) + 3/(2pw^(5/2))]/(2q)}.

*Angular factors.* In the multipole expansion of 1/r₁₂, order k carries the factor 4π/(2k+1). The product of an s and a p orbital has angular part Y₁/√(4π), so its exchange integral is (4π/3)(1/4π)G¹ = G¹/3.

For p_x and p_y, let n be the unit vector along r. The averages over directions are ⟨n_x²⟩ = 1/3 and ⟨n_x²n_y²⟩ = 1/15. A normalized p_x orbital has angular part (3/4π)^(1/2) n_x, so the direct densities are 3n_x²/(4π) and 3n_y²/(4π), and the exchange density is 3n_x n_y/(4π). Removing the spherical average 1/3 from n_x² and n_y² leaves their k = 2 parts, while n_x n_y is already pure k = 2. The k = 2 term is then (4π/5)(3/4π)²(4π) = 9/5 times the directional average of the product of these parts, with ⟨(n_x² − 1/3)(n_y² − 1/3)⟩ = 1/15 − 1/9. The results are

direct: F⁰ + (9/5)(1/15 − 1/9)F² = F⁰ − 2F²/25,
exchange: (9/5)(1/15)F² = 3F²/25.

A parallel-spin p pair therefore contributes F⁰ − F²/5.

The triplet has one s pair, four sp pairs, of which two have parallel spins, and one parallel p pair:

E = 2h_s + 2h_p + F⁰_ss + 4F⁰_sp − (2/3)G¹_sp + F⁰_pp − F²_pp/5.

The sp³ quintet, used below as a second case, has three parallel sp pairs and three parallel p pairs:

E = h_s + 3h_p + 3F⁰_sp − G¹_sp + 3(F⁰_pp − F²_pp/5).

*Orbitals.* Vary the triplet energy with each orbital normalized, and divide by its occupation 2. A term quadratic in one density contributes twice on differentiation. With d_s and d_p the densities of one s and one p electron, the operators are

f_s = h_s + F⁰[d_s] + 2F⁰[d_p] − G¹[d_p]/3,
f_p = h_p + 2F⁰[d_s] − G¹[d_s]/3 + F⁰[d_p] − F²[d_p]/5.

The brackets denote the operator made by the stated density. Since s and p have different symmetry, no multiplier couples them. Each operator gives a 3×3 eigenproblem, and the two are iterated to self-consistency.

*Exponents.* Use the logarithms of the exponents as variables, which keeps the exponents positive. Write E with explicit division by the orbital norms. Then

dE/d ln α = (∂E/∂ln α)_c + (∂E/∂c)(dc/d ln α),

where c denotes the expansion coefficients. The last term vanishes because the orbitals are stationary. With separate sets, each s derivative and each p derivative must vanish. With a shared set, only their sum for each exponent must vanish.

The optimized exponents, in bohr⁻², are:

- separate s: 0.0957, 0.2773, 1.140
- separate p: 0.0863, 0.2901, 2.034
- shared: 0.0942, 0.3105, 1.090

The energies are E_sep = −3.67002 Ha and E_sh = −3.66793 Ha. The loss is

E_sh − E_sep = 2.09 mHa = 0.057 eV.

All ten shared starts and all nine separate starts reached their respective best energies, and the curvatures there are positive. This supports, but does not prove, that the minima are global. At both optima, an independent calculation with three-dimensional integrals reproduced the triplet and quintet energies within 10⁻⁷ Ha.

**Solution: the integral work**

Both bases have 12 functions per atom, and therefore the same number of final integrals: 3081 for one centre and 45,150 for two, counting unordered pairs of unordered function pairs (12 functions give 78 pairs and 78·79/2 = 3081; 24 give 300 pairs and 300·301/2 = 45,150), before any are dropped by spatial symmetry or screening. Sharing saves intermediate quantities.

A product of two Gaussians on different centres is a Gaussian whose exponent and centre depend on the two original exponents and positions. Let the two products in an integral have exponents p and q and centres P and Q. The integral over s functions then contains the Boys function F₀(T), where

F_m(T) = ∫₀¹ u^(2m) exp(−Tu²) du,  T = pq|P−Q|²/(p+q).

A p function on centre A follows from an s function by differentiation:

(x−A_x) exp(−α|r−A|²) = (1/2α) ∂/∂A_x exp(−α|r−A|²).

Since dF_m/dT = −F_(m+1), each p function raises the highest Boys order by at most one. Four sp shells need F₀ to F₄, and these five values serve all 4⁴ = 256 integrals. A direct construction for four centres agreed with independently computed integrals to rounding error.

For n shells there are N = n(n+1)/2 pairs and N(N+1)/2 quartets. Two atoms have n = 6 with shared exponents and n = 12 with separate ones:

shared: N = 21, quartets = 21·22/2 = 231,
separate: N = 78, quartets = 78·79/2 = 3081.

The ratio is 13.3. It is 11.0 for one centre, 15.5 for ten, and tends to 16 for many.

Boys values fall by less. Over the 16 ordered choices of s or p, a separate quartet has on average two p functions and needs three values. The many-centre ratio is thus 16·3/5 = 9.6. For two centres, the count falls from 9243 to 1155, a factor of 8.0.

If quartet work takes a fraction f of the original time and falls by a factor ρ, the total speedup is

1/(1 − f + f/ρ).

With ρ = 13.3, chosen fractions f = 0.3 and 0.6 give 1.38 and 2.25. These are model values, not timings. They are optimistic where Boys values dominate the quartet work, and there is no such gain if a code treats s and p shells separately.

**Comparison and judgement**

The work estimate of 16 is the many-centre limit. It is 20% too high for two atoms, because unordered pairs and quartets do not follow a pure fourth power at small n.

The energy estimate of 3.65 mHa is 1.7 times the calculated loss. It found the right order of magnitude and correctly placed the shared set closer to the s optimum in overall distance in ln α (0.12 from a*, 0.63 from b*), although the middle exponent alone is nearer its p value. Its straight path is too restrictive, however: the middle and largest shared exponents lie outside the intervals between their separate s and p values. Minimizing the calculated energy along this path still gives a loss of 3.74 mHa, close to the estimate. The restriction to the path, rather than the neglected coupling or higher than quadratic terms, therefore accounts for the overestimate. Independently of the quadratic model, A = 3.98 mHa is an upper bound on the loss at the global minima, since a* is itself an allowed shared set.

A large s,p basis gives −3.67248 Ha, stable to about 0.01 mHa between two such bases. Relative to it, the separate basis is in error by 2.46 mHa and the shared one by 4.55 mHa. Sharing thus nearly doubles a radial error that was already present.

Much of the loss cancels in the promotion from the triplet to the sp³ quintet, calculated with the triplet exponents. The promotion energy is 2.475 eV with shared and 2.465 eV with separate exponents, against 2.453 eV in the large basis. The change due to sharing is 0.010 eV, about 18% of the total-energy loss. This need not hold for other energy differences.

Some of the saved work can buy energy back. Four shared exponents give −3.67147 Ha, which is 1.45 mHa below the separate three-exponent basis, with 666 instead of 3081 quartets for two centres. The price is 16 functions per atom and 139,656 final integrals instead of 45,150, if the functions remain uncontracted.

Sharing is therefore reasonable when the code exploits sp shells, quartet preparation is a large part of the time, and an additional error of about 2 mHa per atom, on top of that of the separate basis, is acceptable or largely cancels. If the code does not exploit sp shells, separate exponents give the lower energy with the same number of functions. For molecules, the choice must be tested again with polarization functions, which this atomic comparison omits. The program prints the potential parameters and the orbital coefficients.

Computed values

```
Si ccECP: valence charge 4; n means r^(n-2)
ECP l=-1 n=1 g=5.168316 c=4.000000 a.u.
ECP l=-1 n=2 g=3.933474 c=-14.818174 a.u.
ECP l=-1 n=3 g=8.861690 c=20.673264 a.u.
ECP l=0 n=2 g=9.447023 c=14.832760 a.u.
ECP l=0 n=2 g=2.553812 c=26.349664 a.u.
ECP l=1 n=2 g=3.660001 c=7.621400 a.u.
ECP l=1 n=2 g=1.903653 c=10.331583 a.u.
shared exponents / bohr^-2: 0.09423 0.31050 1.08961
separate s exponents / bohr^-2: 0.09572 0.27727 1.14010
separate p exponents / bohr^-2: 0.08630 0.29007 2.03426
four shared exponents / bohr^-2: 0.06382 0.17808 0.54850 1.03457
shared 3 s coefficients: 0.62594 0.61136 -0.32882
shared 3 p coefficients: 0.62603 0.48809 -0.03725
separate 3 s coefficients: 0.58240 0.61598 -0.29542
separate 3 p coefficients: 0.58934 0.51758 -0.02312
shared 3 energy: -3.6679302 Ha; best from 10/10 starts
shared 3 lowest log-Hessian eigenvalue: 3.861e-02 Ha
separate 3 energy: -3.6700215 Ha; best from 9/9 starts
separate 3 lowest log-Hessian eigenvalue: 7.386e-03 Ha
shared 4 energy: -3.6714667 Ha; best from 5/5 starts
shared 4 lowest log-Hessian eigenvalue: 2.363e-03 Ha
s-optimal exponents for both: -3.6660412 Ha
p-optimal exponents for both: -3.6260121 Ha
large-basis reference: -3.6724775 Ha
reference basis change: 0.01363 mHa
sharing loss: 2.0913 mHa = 0.05691 eV
shared 3 radial error: 4.5473 mHa
separate 3 radial error: 2.4560 mHa
shared 4 radial error: 1.0108 mHa
shared 3 promotion energy: 2.47527 eV
separate 3 promotion energy: 2.46496 eV
shared 4 promotion energy: 2.44983 eV
reference promotion energy: 2.45253 eV
shared 3, 1 centre(s): integrals 3081, quartets 21, Boys 105
shared 3, 2 centre(s): integrals 45150, quartets 231, Boys 1155
separate 3, 1 centre(s): integrals 3081, quartets 231, Boys 693
separate 3, 2 centre(s): integrals 45150, quartets 3081, Boys 9243
shared 4, 1 centre(s): integrals 9316, quartets 55, Boys 275
shared 4, 2 centre(s): integrals 139656, quartets 666, Boys 3330
quartet ratios, 1, 2, 10 centres: 11.000 13.338 15.463
many-centre limits: quartets 16, Boys 9.6
2-centre speedup for quartet time share 0.3: 1.384
2-centre speedup for quartet time share 0.6: 2.247
one Boys table: 5 values, 256 integrals
largest table-integral error: 1.8e-15 Ha
```
